# Transmission of a Quadratic Saddle Constriction and the Smoothing of Conductance Steps: a numerical check

```python
# Result under test: for the saddle V = V0 - m wx^2 x^2/2 + m wy^2 y^2/2 the
# transmission of transverse mode n is T_n = 1/(1+exp(-2 pi eps_n)), with
# eps_n = (E - V0 - hbar wy (n+1/2))/(hbar wx), and G = (2e^2/h) sum_n T_n.
# The ratio r = wx/wy controls how strongly the conductance steps are smoothed.
# Symbols: xi = x/lx, lx = sqrt(hbar/(m wx)); energies in meV measured from V0,
# except in the wave-equation and 2D solvers, which use hbar wx and lx as units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import expit, gamma, logit

pi = np.pi
meV = 1e-3 * sc.e

# Rough typical values for a split-gate constriction in a GaAs electron gas
mass_ratio = 0.067
hwx, hwy = 1.0, 3.0              # meV
temp_low, temp_high = 1.0, 4.2   # K
bias_window = 0.1                # meV
opening_nm = 200.0               # length over which the channel widens
density_cm2, mobility_cm2 = 3e11, 1e6
gap_eV = 1.5
mass = mass_ratio * sc.m_e
kB = sc.k / meV                  # meV/K
G0 = 2 * sc.e**2 / sc.h * 1e6    # microsiemens
lx_nm = sc.hbar / np.sqrt(mass * hwx * meV) * 1e9
ly_nm = sc.hbar / np.sqrt(mass * hwy * meV) * 1e9


def transmission(eps):
    return expit(2 * pi * eps)


# ---- 1. Direct integration of phi'' + (xi^2 + 2 eps) phi = 0 ----
def integrated_transmission(eps, far=20.0):
    k = np.sqrt(far**2 + 2 * eps)
    start = [1.0 + 0j, 1j * k - far / (2 * k**2)]
    sol = solve_ivp(lambda s, f: [f[1], -(s * s + 2 * eps) * f[0]],
                    (far, -far), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    f, df = sol.y[:, -1]
    incident = (df + (1j * k - far / (2 * k**2)) * f) / (2j * k)
    return 1 / abs(incident)**2


eps_list = np.array([-1.0, -0.35, 0.0, 0.35, 1.0])
T_ode = np.array([integrated_transmission(e) for e in eps_list])
ode_error = np.max(abs(T_ode - transmission(eps_list)))
assert ode_error < 5e-5          # far-field matching error is of order far^-4
eps90 = np.log(9) / (2 * pi)
T10, T90 = (integrated_transmission(e) for e in (-eps90, eps90))
assert abs(T10 - 0.1) < 5e-5 and abs(T90 - 0.9) < 5e-5


# ---- 2. Integral representation and its far-field forms ----
def phi_integral(eps, xi):
    u = np.linspace(-60, np.log(40), 40001)   # s = exp(u) on a rotated ray
    s = np.exp(u - 1j * pi / 8)
    g = np.exp((0.5 + 1j * eps) * (u - 1j * pi / 8)
               - 0.25j * s**2 + 1j * s * xi)
    return np.exp(-0.5j * xi**2) * g.sum() * (u[1] - u[0])


eps_t, step = 0.3, 1e-3
for point in (-1.2, 0.4, 1.0):
    fm, f0, fp = (phi_integral(eps_t, point + d) for d in (-step, 0, step))
    residual = (fp - 2 * f0 + fm) / step**2 + (point**2 + 2 * eps_t) * f0
    assert abs(residual) < 2e-5 * max(1, abs(f0))  # difference error step^2
far = 8.0
gam = gamma(0.5 + 1j * eps_t)
right = (np.exp(0.5j * far**2) * (2 * far)**(1j * eps_t - 0.5)
         * np.sqrt(4 * pi) * np.exp(-0.25j * pi)
         + np.exp(-0.5j * far**2) * gam * far**(-0.5 - 1j * eps_t)
         * np.exp(0.25j * pi - pi * eps_t / 2))
left = (np.exp(-0.5j * far**2) * gam * far**(-0.5 - 1j * eps_t)
        * np.exp(-0.25j * pi + pi * eps_t / 2))
scale = np.sqrt(2 * pi / far)
asym_error = max(abs(phi_integral(eps_t, far) - right),
                 abs(phi_integral(eps_t, -far) - left)) / scale
assert asym_error < 0.01         # next terms are of relative order far^-2

# ---- 3. Two-dimensional Green function, no separation into modes ----
R = hwy / hwx
depth = 12.0                     # drop from saddle top to flat leads, hbar wx
dx, dy = 0.07, 0.3
y = dy * np.arange(-14, 15)
diff = np.subtract.outer(np.arange(y.size), np.arange(y.size))
safe = np.where(diff == 0, 1, diff)
K_y = np.where(diff == 0, pi**2 / 6, (-1.0)**abs(diff) / safe**2) / dy**2
half = int(np.sqrt(8 * depth) / dx) + 1
x_grid = dx * np.arange(-half, half + 1)


def total_transmission_2d(E, opening=0.0):
    # opening = (lx/L)^2: transverse stiffness falls as 1/(1 + x^2/L^2)
    hop = 1 / (2 * dx**2)
    x2 = 2 * depth * np.tanh(x_grid**2 / (2 * depth))
    pots = [-q / 2 + 0.5 * R**2 * y**2 / (1 + opening * q) for q in x2]
    e_lead, U = np.linalg.eigh(K_y + np.diag(pots[0]))
    c = 1 - (E - e_lead) / (2 * hop)
    lam = np.where(abs(c) < 1, c + 1j * np.sqrt(np.maximum(1 - c**2, 0)),
                   c - np.sqrt(np.maximum(c**2 - 1, 0)))
    sigma = (U * (-hop * lam)) @ U.T
    broad = (U * (2 * hop * lam.imag)) @ U.T
    one = np.eye(y.size)
    base = (E - 2 * hop) * one - K_y
    g = np.linalg.inv(base - np.diag(pots[0]) - sigma)
    G = g
    for i in range(1, len(pots)):
        block = base - np.diag(pots[i]) - hop**2 * g
        if i == len(pots) - 1:
            block = block - sigma
        g = np.linalg.inv(block)
        G = -hop * G @ g
    return np.trace(broad @ G @ broad @ G.conj().T).real


modes = np.arange(80)


def open_modes(E, wx=hwx, wy=hwy):
    E = np.asarray(E, dtype=float)
    return transmission((E[..., None] - wy * (modes + 0.5)) / wx).sum(-1)


E_2d = np.array([1.3, 1.6, 3.0, 4.4, 7.7])
N_2d = np.array([total_transmission_2d(e) for e in E_2d])
N_formula = open_modes(E_2d * hwx)
error_2d = np.max(abs(N_2d - N_formula))
assert error_2d < 2e-3           # finite depth and grid spacing

# Widening channel: effective longitudinal curvature of modes 0 and 2
opening = (lx_nm / opening_nm)**2
curv_2d, curv_adiabatic = [], []
for n in (0, 2):
    centre = R * (n + 0.5)
    lo, hi = (total_transmission_2d(centre + d, opening) - n
              for d in (-0.1, 0.1))
    curv_2d.append(2 * pi * 0.2 / (logit(hi) - logit(lo)))
    curv_adiabatic.append(np.sqrt(1 + R * (n + 0.5) * opening))
assert np.allclose(curv_2d, curv_adiabatic, rtol=0.02)  # adiabatic estimate
assert curv_2d[1] > curv_2d[0] > 1

# ---- 4. Harmonic form of the staircase ----
harm = np.arange(1, 61)


def harmonic_staircase(X, r, thermal=0.0):
    # thermal = kB T/(hbar wy); absent-mode term kept only at zero temperature
    amp = (-1.0)**harm * r / np.sinh(pi * harm * r)
    if thermal > 0:
        z = 2 * pi**2 * harm * thermal
        return X + np.sum(amp * z / np.sinh(z) * np.sin(2 * pi * harm * X))
    absent = expit(-2 * pi * (X + modes + 0.5) / r).sum()
    return X + np.sum(amp * np.sin(2 * pi * harm * X)) + absent


ratios = (1 / 3, 1.0, 2.0)
for r in ratios:
    for X in (0.2, 0.77, 1.4, 3.05):
        assert abs(open_modes(X, r, 1.0) - harmonic_staircase(X, r)) < 1e-9


def slope(function, at, h=1e-4):
    return (function(at + h) - function(at - h)) / (2 * h)


plateau_slopes, riser_slopes = [], []
for r in ratios:
    def stair(X, r=r):
        return open_modes(X, r, 1.0)
    flat, steep = slope(stair, 3.0), slope(stair, 2.5)
    w = 2 * pi * harm * r / np.sinh(pi * harm * r)
    # absent modes change these slopes by less than the tolerance
    assert abs(flat - (1 + np.sum((-1.0)**harm * w))) < 5e-4
    assert abs(steep - (1 + np.sum(w))) < 5e-4
    scan = [slope(stair, X) for X in np.linspace(2.5, 3.5, 41)]
    assert abs(min(scan) - flat) < 5e-4 and abs(max(scan) - steep) < 5e-4
    plateau_slopes.append(flat)
    riser_slopes.append(steep)
small_r_slope = 4 * pi / ratios[0] * np.exp(-pi / ratios[0])
assert abs(small_r_slope / plateau_slopes[0] - 1) < 0.01
assert plateau_slopes[0] < plateau_slopes[1] < plateau_slopes[2] < 1
assert riser_slopes[0] > riser_slopes[1] > riser_slopes[2] > 1


# ---- 5. Temperature and smearing widths ----
def thermal_modes(mu, T):
    u = np.linspace(-40, 40, 8001)
    kernel = expit(u) * expit(-u)
    return np.sum(kernel * open_modes(mu + u * kB * T)) * (u[1] - u[0])


for mu in (6.7, 7.9):
    series = harmonic_staircase(mu / hwy, hwx / hwy, kB * temp_high / hwy)
    assert abs(thermal_modes(mu, temp_high) - series) < 1e-6
grid = np.linspace(-8 * hwx, 8 * hwx, 40001)
density = np.gradient(transmission(grid / hwx), grid)
rms_curv = np.sqrt(np.sum(grid**2 * density) * (grid[1] - grid[0]))
assert abs(rms_curv / (hwx / np.sqrt(12)) - 1) < 1e-4
T_cross = hwx / (2 * pi * kB)
uu = np.linspace(-40, 40, 8001)
rms_unit = np.sqrt(np.sum(uu**2 * expit(uu) * expit(-uu)) * (uu[1] - uu[0]))
assert abs(rms_unit * kB * T_cross / rms_curv - 1) < 1e-4

# ---- 6. Sizes of other neglected effects ----
vals, vecs = np.linalg.eigh(K_y + np.diag(0.5 * R**2 * y**2))
assert np.allclose(vals[:3], R * np.array([0.5, 1.5, 2.5]), atol=1e-5)
alpha = (1 - mass_ratio)**2 / (gap_eV * 1e3)      # 1/meV, two-band estimate
nonparabolic = alpha * np.sum((K_y @ vecs[:, 2])**2) * hwx**2
k_F = np.sqrt(2 * pi * density_cm2 * 1e4)
E_F = (sc.hbar * k_F)**2 / (2 * mass) / meV
mfp_um = sc.hbar * k_F * mobility_cm2 * 1e-4 / sc.e * 1e6

print(f"mass {mass_ratio} m_e; hbar wx {hwx} meV; hbar wy {hwy} meV")
print(f"lengths lx, ly: {lx_nm:.1f}, {ly_nm:.1f} nm")
print(f"conductance quantum 2e^2/h: {G0:.3f} microsiemens")
print("eps, T by integration, T by formula (dimensionless):")
for e, a in zip(eps_list, T_ode):
    print(f"  {e:6.2f}  {a:.5f}  {transmission(e):.5f}")
print(f"largest difference in T: {ode_error:.1e}")
print(f"far-field error of integral at |xi|={far:.0f}: {asym_error:.4f}")
print("2D solver: E-V0 (meV), total T, mode-sum formula:")
for e, a, b in zip(E_2d, N_2d, N_formula):
    print(f"  {e * hwx:4.1f}  {a:.4f}  {b:.4f}")
print(f"2D largest difference, lead depth {depth * hwx:.0f} meV: "
      f"{error_2d:.1e}")
print(f"10-90% step width: {2 * eps90:.4f} hbar wx = "
      f"{2 * eps90 * hwx:.3f} meV")
print("r=wx/wy, slope dN/dX at plateau 3, at riser 3 (dimensionless):")
for r, a, b in zip(ratios, plateau_slopes, riser_slopes):
    print(f"  {r:.3f}  {a:.5f}  {b:.4f}")
print(f"small-r plateau slope formula at r=1/3: {small_r_slope:.5f}")
print("E-V0 (meV), G/(2e^2/h) for hbar wx = 1, 3, 6 meV:")
for e in (1.5, 2.25, 3.0, 3.75, 4.5, 6.0):
    row = "  ".join(f"{open_modes(e, w):.4f}" for w in (1.0, 3.0, 6.0))
    print(f"  {e:4.2f}  {row}")
print(f"G at 3 meV, hbar wx = 1 meV: {G0 * open_modes(3.0):.2f} "
      "microsiemens")
print(f"temperature of equal smearing T_x: {T_cross:.3f} K")
print(f"rms smearing, curvature: {rms_curv:.4f} meV")
for T in (temp_low, temp_high):
    s = hwy * slope(lambda mu: thermal_modes(mu, T), 2 * hwy, 1e-3)
    print(f"at {T} K: rms thermal {rms_unit * kB * T:.4f} meV; "
          f"plateau-2 slope dN/dX {s:.4f}")
print(f"rms smearing of I/V, {bias_window} mV bias: "
      f"{bias_window / np.sqrt(12):.4f} meV")
print(f"channel widening length L: {opening_nm:.0f} nm")
print("mode n, effective hbar wx (meV): 2D solver, adiabatic formula:")
for n, a, b in zip((0, 2), curv_2d, curv_adiabatic):
    print(f"  {n}  {a * hwx:.4f}  {b * hwx:.4f}")
print(f"nonparabolic lowering of mode 2, in-plane motion only (gap {gap_eV} eV): "
      f"{nonparabolic:.4f} meV")
print(f"sheet density {density_cm2:.0e} cm^-2; Fermi energy {E_F:.1f} meV")
print(f"mobility {mobility_cm2:.0e} cm2/Vs; mean free path {mfp_um:.1f} um")
print(f"channel length 2L / mean free path: "
      f"{2 * opening_nm * 1e-3 / mfp_um:.3f}")
print("every check passed")
```

Printed output:

```
mass 0.067 m_e; hbar wx 1.0 meV; hbar wy 3.0 meV
lengths lx, ly: 33.7, 19.5 nm
conductance quantum 2e^2/h: 77.481 microsiemens
eps, T by integration, T by formula (dimensionless):
   -1.00  0.00186  0.00186
   -0.35  0.09983  0.09983
    0.00  0.50000  0.50000
    0.35  0.90017  0.90017
    1.00  0.99814  0.99814
largest difference in T: 1.4e-06
far-field error of integral at |xi|=8: 0.0032
2D solver: E-V0 (meV), total T, mode-sum formula:
   1.3  0.2217  0.2216
   1.6  0.6519  0.6521
   3.0  1.0000  1.0000
   4.4  1.3479  1.3479
   7.7  2.7782  2.7784
2D largest difference, lead depth 12 meV: 2.8e-04
10-90% step width: 0.6994 hbar wx = 0.699 meV
r=wx/wy, slope dN/dX at plateau 3, at riser 3 (dimensionless):
  0.333  0.00304  4.7124
  1.000  0.50000  1.5942
  2.000  0.95319  1.0468
small-r plateau slope formula at r=1/3: 0.00304
E-V0 (meV), G/(2e^2/h) for hbar wx = 1, 3, 6 meV:
  1.50  0.5000  0.5019  0.5434
  2.25  0.9911  0.8368  0.7777
  3.00  1.0000  1.0001  1.0093
  3.75  1.0089  1.1636  1.2468
  4.50  1.5000  1.5000  1.5019
  6.00  2.0000  2.0000  2.0004
G at 3 meV, hbar wx = 1 meV: 77.48 microsiemens
temperature of equal smearing T_x: 1.847 K
rms smearing, curvature: 0.2887 meV
at 1.0 K: rms thermal 0.1563 meV; plateau-2 slope dN/dX 0.0052
at 4.2 K: rms thermal 0.6565 meV; plateau-2 slope dN/dX 0.3352
rms smearing of I/V, 0.1 mV bias: 0.0289 meV
channel widening length L: 200 nm
mode n, effective hbar wx (meV): 2D solver, adiabatic formula:
  0  1.0221  1.0211
  2  1.1018  1.1015
nonparabolic lowering of mode 2, in-plane motion only (gap 1.5 eV): 0.0127 meV
sheet density 3e+11 cm^-2; Fermi energy 10.7 meV
mobility 1e+06 cm2/Vs; mean free path 9.0 um
channel length 2L / mean free path: 0.044
every check passed
```
